# Trans-Bending of Double Bonds and the Half-Bond-Energy Rule: verification in Python

```python
"""Trans-bending of a double bond made from two carbene-like fragments.

Result under test: with gap sum 2*gap, planar bond energy E = 2*T and frame
energy nu*sin(theta)^2, the planar form is stable if and only if
    2*gap/E <= sqrt(r/(r+2)),  r = nu/E,  for 0 < gap < T.
The value one half therefore requires r = 2/3.

Symbols: gap = energy of the empty orbital p minus that of the lone pair n;
t_sigma, t_pi = coupling strengths along the bond, T = t_sigma + t_pi;
theta = equal trans rotation of both fragments. Energies are in eV and are
counted from two separate triplet fragments. Orbital order: nA, pA, nB, pB.
"""
from itertools import combinations
import numpy as np
from scipy.constants import k as boltzmann, e as charge
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar


def coupling_block(theta, v_ss, v_sp, v_pp, v_pi, s_weight):
    """Couplings of rotated fragment orbitals from fixed s, x, z orbitals."""
    u, v = np.sqrt(s_weight), np.sqrt(1 - s_weight)
    c, s = np.cos(theta), np.sin(theta)
    left = np.array([[u, v*c, v*s], [0, -s, c]])
    right = np.array([[u, -v*c, -v*s], [0, -s, c]])
    axes = np.array([[-v_ss, v_sp, 0], [-v_sp, v_pp, 0], [0, 0, -v_pi]])
    return left @ axes @ right.T


def one_electron_matrix(theta, gap, couplings):
    block = coupling_block(theta, *couplings)
    site = np.diag([-gap/2, gap/2])
    return np.block([[site, block], [block.T, site]])


def vector_couplings(t_sigma, t_pi):
    return (0.0, 0.0, t_sigma, t_pi, 0.0)


def electronic_energy(theta, gap, couplings):
    levels = np.linalg.eigvalsh(one_electron_matrix(theta, gap, couplings))
    return 2*levels[:2].sum()


def closed_energy(theta, gap, total):
    a, b = total**2 + gap**2, 2*total*gap*np.cos(2*theta)
    return -np.sqrt(a + b) - np.sqrt(a - b)


def threshold(ratio):
    return np.sqrt(ratio/(ratio + 2))


def bent_angle(gap, total, nu):
    if gap/total <= threshold(nu/(2*total)):
        return 0.0
    a, b = total**2 + gap**2, 2*total*gap
    lam = nu/b
    product = (np.sqrt(1 + 2*a*lam**2) - 1)/lam**2
    return 0.5*np.arccos(np.sqrt(a*a - product**2)/b)


def critical_stiffness(energy_function):
    """Smallest frame stiffness that keeps the planar form lowest."""
    angles = np.linspace(0.01, 1.5, 120)
    planar = energy_function(0.0)
    return max((planar - energy_function(q))/np.sin(q)**2 for q in angles)


# Example: round values in a rough digermene-like regime.
gap, t_sigma, t_pi, temperature = 1.0, 1.1, 0.7, 700.0
total = t_sigma + t_pi
bond = 2*total
ratio = 2/3
nu = ratio*bond
couplings = vector_couplings(t_sigma, t_pi)

# Direct diagonalization against the closed energy.
for ts, tp in [(1.1, 0.7), (1.5, 0.3), (0.8, 1.0)]:
    for g in [0.3, 1.0, 1.6]:
        for q in np.linspace(0, 1.5, 13):
            direct = electronic_energy(q, g, vector_couplings(ts, tp))
            assert abs(direct - closed_energy(q, g, ts + tp)) < 1e-10

# Without a fragment gap, rotation costs nothing; with it, 45 degrees wins.
flat = [electronic_energy(q, 0.0, couplings) for q in np.linspace(0, 1.5, 16)]
assert np.ptp(flat) < 1e-10
for g in [0.1, 0.5, 1.0, 1.6]:
    found = minimize_scalar(lambda q: electronic_energy(q, g, couplings),
                            bounds=(0, np.pi/2), method='bounded',
                            options={'xatol': 1e-9})
    assert abs(found.x - np.pi/4) < 1e-4

# Onset found from the matrix, for several stiffness ratios and splittings.
small = 1e-3
onsets = {}
for r in [0.2, 2/3, 2.0]:
    for ts, tp in [(1.1, 0.7), (1.5, 0.3)]:
        c = vector_couplings(ts, tp)

        def planar_margin(g):
            change = electronic_energy(small, g, c) - electronic_energy(0, g, c)
            return change/np.sin(small)**2 + r*2*(ts + tp)
        onset = brentq(planar_margin, 0.01*(ts + tp), 0.99*(ts + tp))
        onsets[r] = onset/(ts + tp)
        assert abs(onsets[r] - threshold(r)) < 1e-4
assert abs(onsets[2/3] - 0.5) < 1e-4

# Global minimum on a dense grid and closed bent angle.
grid = np.linspace(0, np.pi/2, 1501)
angle_table = []
for x in [0.30, 0.45, 0.55, 0.65, 0.80]:
    curve = np.array([electronic_energy(q, x*total, couplings)
                      + nu*np.sin(q)**2 for q in grid])
    predicted = bent_angle(x*total, total, nu)
    assert abs(grid[curve.argmin()] - predicted) < 2*(grid[1] - grid[0])
    inner_minima = np.sum((curve[1:-1] < curve[:-2])
                          & (curve[1:-1] < curve[2:]))
    assert inner_minima == (1 if x > 0.5 else 0)
    angle_table.append((x, np.degrees(grid[curve.argmin()])))

# Lone pair with half s character, same planar sigma coupling.
s_weight = 0.5
u, v = np.sqrt(s_weight), np.sqrt(1 - s_weight)
w = t_sigma/(u + v)**2
hybrid = (w, w, w, t_pi, s_weight)
gamma = u*w + v*(w + t_pi)
loss = u*v*w + (1 + v*v)*(w + t_pi)
hybrid_stiffness = []
for g in [gap, total/2]:
    formula = 4*gamma**2*total/(total**2 - g**2) - 2*loss
    direct = (electronic_energy(0, g, hybrid)
              - electronic_energy(small, g, hybrid))/np.sin(small)**2
    assert abs(formula - direct) < 1e-3
    hybrid_stiffness.append(direct)
hybrid_global = critical_stiffness(lambda q: electronic_energy(q, gap, hybrid))

# Four electrons in four orbitals: all determinants with equal spin numbers.
pairs = list(combinations(range(4), 2))
unit = np.eye(4)
antisym = np.array([(np.kron(unit[i], unit[j]) - np.kron(unit[j], unit[i]))
                    / np.sqrt(2) for i, j in pairs]).T
replace = np.empty((4, 4, 36, 36))
for i in range(4):
    for j in range(4):
        single = np.outer(unit[i], unit[j])
        one_spin = antisym.T @ (np.kron(single, unit)
                                + np.kron(unit, single)) @ antisym
        replace[i, j] = (np.kron(one_spin, np.eye(6))
                         + np.kron(np.eye(6), one_spin))
exchange_sum = sum(replace[i, j] @ replace[j, i]
                   for i in range(4) for j in range(4))
spin_squared = (16*np.eye(36) - exchange_sum)/2
spin_values, spin_vectors = np.linalg.eigh(spin_squared)
assert np.allclose(np.unique(np.round(spin_values, 8)), [0, 2, 6])
quintet = spin_vectors[:, -1]
singlets = spin_vectors[:, np.abs(spin_values) < 1e-8]


def repulsion_matrix(big_u, big_k):
    result = np.zeros((36, 36))
    for n, p in [(0, 1), (2, 3)]:
        terms = [(n, n, n, n, big_u), (p, p, p, p, big_u)]
        terms += [(n, n, p, p, big_u - 2*big_k), (p, p, n, n, big_u - 2*big_k)]
        terms += [(a, b, c, d, big_k) for a, b in [(n, p), (p, n)]
                  for c, d in [(n, p), (p, n)]]
        for a, b, c, d, value in terms:
            product = replace[a, b] @ replace[c, d]
            if b == c:
                product = product - replace[a, d]
            result += 0.5*value*product
    return result


def many_electron_energy(theta, orbital_gap, scale, repulsion):
    """Lowest singlet energy, counted from the quintet."""
    c = vector_couplings(scale*t_sigma, scale*t_pi)
    h = one_electron_matrix(theta, orbital_gap, c)
    matrix = np.einsum('ij,ijkl->kl', h, replace) + repulsion
    low = np.linalg.eigvalsh(singlets.T @ matrix @ singlets)[0]
    return low - quintet @ matrix @ quintet


repulsion_results = []
for big_u, big_k in [(0.0, 0.0), (1.0, 0.1), (2.0, 0.2)]:
    repulsion = repulsion_matrix(big_u, big_k)
    orbital_gap = np.sqrt((gap + 3*big_k)**2 - big_k**2)
    separated = many_electron_energy(0, orbital_gap, 0, repulsion)
    assert abs(separated + 2*gap) < 1e-9
    scale = brentq(lambda f: many_electron_energy(0, orbital_gap, f, repulsion)
                   + bond, 0.1, 4)
    critical = critical_stiffness(
        lambda q: many_electron_energy(q, orbital_gap, scale, repulsion))
    repulsion_results.append((big_u, big_k, orbital_gap, scale, critical))
    # The quintet must equal two isolated triplets, whatever the hopping.
    c = vector_couplings(scale*t_sigma, scale*t_pi)
    full = np.einsum('ij,ijkl->kl', one_electron_matrix(0.4, orbital_gap, c),
                     replace) + repulsion
    assert abs(quintet @ full @ quintet - 2*(big_u - 3*big_k)) < 1e-9
vector_critical = 4*gap**2*total/(total**2 - gap**2)
assert abs(repulsion_results[0][3] - 1) < 1e-8
# The smallest sampled angle is finite, hence the one-percent tolerance.
assert abs(repulsion_results[0][4]/vector_critical - 1) < 0.01

# Orbital overlap proportional to coupling, planar bond energy kept fixed.
sigma_overlap = 0.2


def overlap_energy(theta, scale):
    h = one_electron_matrix(theta, gap,
                            vector_couplings(scale*t_sigma, scale*t_pi))
    bare = one_electron_matrix(theta, 0.0, couplings)
    overlap = np.eye(4) - sigma_overlap/t_sigma*bare
    return 2*eigh(h, overlap, eigvals_only=True)[:2].sum()


overlap_scale = brentq(lambda f: overlap_energy(0, f) + bond, 0.5, 3)
overlap_critical = critical_stiffness(lambda q: overlap_energy(q, overlap_scale))

# Example geometry, well depth and thermal spread.
angle = bent_angle(gap, total, nu)
minimum = electronic_energy(angle, gap, couplings) + nu*np.sin(angle)**2
depth = -bond - minimum
assert depth < 0 or np.isclose(depth, 0) or minimum < -bond
thermal = boltzmann*temperature/charge
energies = closed_energy(grid, gap, total) + nu*np.sin(grid)**2
weights = np.exp(-(energies - energies.min())/thermal)
weights[[0, -1]] *= 0.5
rms_angle = np.sqrt(np.sum(weights*grid**2)/np.sum(weights))

print(f"fragment singlet-triplet gap: {gap:.2f} eV")
print(f"sigma coupling: {t_sigma:.2f} eV; pi coupling: {t_pi:.2f} eV")
print(f"coupling sum T: {total:.2f} eV")
print(f"gap sum: {2*gap:.2f} eV")
print(f"planar sigma+pi bond energy E: {bond:.2f} eV")
print(f"gap sum / E: {2*gap/bond:.4f}")
print(f"frame stiffness nu: {nu:.3f} eV; nu/E: {ratio:.4f}")
for r, value in onsets.items():
    print(f"threshold from matrix at nu/E={r:.4f}: {value:.4f}")
for x, value in angle_table:
    print(f"bent angle at gap sum/E={x:.2f}: {value:.1f} degrees")
print(f"example bent angle: {np.degrees(angle):.2f} degrees")
print(f"example total energy at minimum: {minimum:.5f} eV")
print(f"well depth below planar: {1000*(-bond-minimum):.2f} meV")
print(f"planar dissociation energy to singlets: {bond-2*gap:.3f} eV")
print(f"bent dissociation energy to singlets: {-minimum-2*gap:.4f} eV")
print(f"critical stiffness, vector model: {vector_critical:.3f} eV")
print(f"s weight of hybrid lone pair: {s_weight:.2f}")
print(f"hybrid V_ss=V_sp=V_pp: {w:.3f} eV")
print(f"hybrid gamma: {gamma:.4f} eV; L: {loss:.4f} eV")
print(f"hybrid local critical stiffness, example: {hybrid_stiffness[0]:.3f} eV")
print(f"hybrid global critical stiffness, example: {hybrid_global:.3f} eV")
print(f"hybrid stiffness for threshold one half: {hybrid_stiffness[1]:.3f} eV")
for big_u, big_k, orbital_gap, scale, critical in repulsion_results:
    print(f"U={big_u:.1f} eV, K={big_k:.1f} eV: orbital gap "
          f"{orbital_gap:.3f} eV, coupling scale {scale:.3f}, "
          f"critical stiffness {critical:.3f} eV")
print(f"sigma overlap {sigma_overlap:.2f}: coupling scale {overlap_scale:.3f}, "
      f"critical stiffness {overlap_critical:.3f} eV")
print(f"temperature: {temperature:.0f} K; kT: {1000*thermal:.1f} meV")
print(f"classical thermal rms angle: {np.degrees(rms_angle):.1f} degrees")
assert minimum < -bond
print("no test failed")
```

Running it gives:

```
fragment singlet-triplet gap: 1.00 eV
sigma coupling: 1.10 eV; pi coupling: 0.70 eV
coupling sum T: 1.80 eV
gap sum: 2.00 eV
planar sigma+pi bond energy E: 3.60 eV
gap sum / E: 0.5556
frame stiffness nu: 2.400 eV; nu/E: 0.6667
threshold from matrix at nu/E=0.2000: 0.3015
threshold from matrix at nu/E=0.6667: 0.5000
threshold from matrix at nu/E=2.0000: 0.7071
bent angle at gap sum/E=0.30: 0.0 degrees
bent angle at gap sum/E=0.45: 0.0 degrees
bent angle at gap sum/E=0.55: 11.3 degrees
bent angle at gap sum/E=0.65: 17.7 degrees
bent angle at gap sum/E=0.80: 22.0 degrees
example bent angle: 11.80 degrees
example total energy at minimum: -3.61544 eV
well depth below planar: 15.44 meV
planar dissociation energy to singlets: 1.600 eV
bent dissociation energy to singlets: 1.6154 eV
critical stiffness, vector model: 3.214 eV
s weight of hybrid lone pair: 0.50
hybrid V_ss=V_sp=V_pp: 0.550 eV
hybrid gamma: 1.2728 eV; L: 2.1500 eV
hybrid local critical stiffness, example: 0.907 eV
hybrid global critical stiffness, example: 0.907 eV
hybrid stiffness for threshold one half: 0.500 eV
U=0.0 eV, K=0.0 eV: orbital gap 1.000 eV, coupling scale 1.000, critical stiffness 3.213 eV
U=1.0 eV, K=0.1 eV: orbital gap 1.296 eV, coupling scale 1.255, critical stiffness 4.795 eV
U=2.0 eV, K=0.2 eV: orbital gap 1.587 eV, coupling scale 1.462, critical stiffness 5.578 eV
sigma overlap 0.20: coupling scale 1.188, critical stiffness 2.439 eV
temperature: 700 K; kT: 60.3 meV
classical thermal rms angle: 13.5 degrees
no test failed
```
